# Mobility Anisotropy from Contact and Charged Scatterers in an Ellipsoidal Valley

**Q:** I want to compare the electron mobility along the heavy axis of a conduction valley with the mobility across it. What has to be solved before I can say anything about scattering?

**A:** Take one parabolic valley, with wavevector measured from its minimum:

$$E=\frac{\hbar^2k_l^2}{2m_l}+\frac{\hbar^2(k_x^2+k_y^2)}{2m_t},\qquad v_i=\frac{\hbar k_i}{m_i}.$$

The index $l$ is the long (heavy) axis, and $t$ is either transverse axis. I assume a weak field, nondegenerate electrons, and elastic scattering within the valley from dilute, uncorrelated impurities.

Electrons have charge $-e$. In a field $\mathbf F$ the occupation is $f_0+\delta f$, and the steady-state Boltzmann equation to first order in $\mathbf F$ is

$$-e\,\mathbf F\cdot\mathbf v\,f_0'=\sum_{k'}W(k,k')\,[\delta f(k')-\delta f(k)],\qquad f_0'=\frac{\partial f_0}{\partial E}.$$

Write $\delta f=e\,\mathbf F\cdot\boldsymbol\Lambda\,f_0'$. Scattering conserves energy, so $f_0'$ is the same for $k$ and $k'$ and cancels:

$$v_i(k)=\sum_{k'}W(k,k')\,[\Lambda_i(k)-\Lambda_i(k')].\tag{1}$$

$\boldsymbol\Lambda$ is the vector mean free path. The current density is $-2e\sum_k\mathbf v\,\delta f$ per unit volume, with 2 for spin, which gives

$$\sigma_i=2e^2\sum_k(-f_0')\,v_i\Lambda_i .\tag{2}$$

The second term in (1) describes electrons scattered into $k$. Contact defects and charged impurities, the two kinds compared below, differ in what that term, and the total rate, do with direction.

**Q:** Start with contact defects. Why should the defect not care which way the electron was moving?

**A:** A potential $V_0\delta(\mathbf r)$ has the same matrix element between any two plane waves. With $N$ defects per unit volume in a sample of volume $\Omega$, the golden rule gives

$$W=\frac{2\pi}{\hbar}\frac{NV_0^2}{\Omega}\,\delta(E-E').$$

Try $\Lambda_i=v_i\tau(E)$. The scattered-in term is proportional to $\sum_{k'}v_i(k')\delta(E-E')$. Since $E(-k)=E(k)$ while $v_i(-k)=-v_i(k)$, the states cancel in pairs. What remains of (1) is $v_i=v_i\tau\sum_{k'}W$, so

$$\frac1\tau=\frac{2\pi}{\hbar}NV_0^2\,g(E),\tag{3}$$

where $g$ is the density of states per volume and spin. One $\tau(E)$ serves every direction, although the energy surface is an ellipsoid.

For the mobility we need the mean of $v_i^2$ on that surface. Each of the three terms $m_iv_i^2/2$ has the same mean, $E/3$, because rescaling the axes turns the surface into a uniformly populated sphere. Hence $\langle v_i^2\rangle=2E/(3m_i)$ and

$$\sigma_i=\frac{2e^2}{m_i}\int dE\,g\,(-f_0')\,\frac{2E}{3}\,\tau .$$

The density is $n=2\int g f_0\,dE$. Since $g\propto E^{1/2}$, its integral is $\tfrac23Eg$, and integration by parts gives $n=2\int\tfrac23Eg(-f_0')\,dE$. Dividing $\sigma_i$ by $en$,

$$\mu_i=\frac{e}{m_i}\langle\langle\tau\rangle\rangle,\qquad \langle\langle\tau\rangle\rangle=\frac{\int_0^\infty x^{3/2}e^{-x}\,\tau(xk_BT)\,dx}{\int_0^\infty x^{3/2}e^{-x}\,dx}.\tag{4}$$

The average is common to both directions, so $\mu_t/\mu_l=m_l/m_t$. From (3), $\tau=\tau(k_BT)\,x^{-1/2}$, and the average is $\tau(k_BT)\,\Gamma(2)/\Gamma(5/2)=\dfrac{4}{3\sqrt\pi}\,\tau(k_BT)$.

**Q:** That used the golden rule. Does a stronger contact defect spoil the ratio?

**A:** Not within the zero-range model. Repeated scattering adds terms $V_0GV_0$, $V_0GV_0GV_0$ and so on, where $G$ is the propagator from the defect site back to itself, made finite by a short-distance cutoff. No term contains the direction of $k$ or $k'$. The summed amplitude depends on energy alone, so $\tau(E)$ changes but the argument for the ratio stands. A defect of finite size loses this property when its radius times the momentum transfer is no longer small.

**Q:** Now put in a charged impurity. Its matrix element depends on momentum transfer. Is that enough to break the mass ratio?

**A:** No. To see what is needed, scale the wavevector so that the energy surface becomes a sphere:

$$k_i=\sqrt{\frac{m_i}{m_d}}\;w_i,\qquad m_d^3=m_lm_t^2,\qquad E=\frac{\hbar^2w^2}{2m_d}.$$

The choice of $m_d$ makes the Jacobian $\sqrt{m_lm_t^2/m_d^3}$ equal to 1. Let $\hat w$ be the direction on the sphere. Then $v_i=\hbar w\,\hat w_i/\sqrt{m_im_d}$. Write $\Lambda_i=\hbar w\,\varphi_i(\hat w)/\sqrt{m_im_d}$, so that the common prefactor drops out of (1):

$$\hat w_i=\int\frac{d\Omega'}{4\pi}\,R(\hat w,\hat w')\,[\varphi_i(\hat w)-\varphi_i(\hat w')]\equiv C\varphi_i,\qquad R=\frac{2\pi}{\hbar}N\,g\,|V(q)|^2.\tag{5}$$

The average entering (2) is

$$\langle v_i\Lambda_i\rangle=\frac{\hbar^2w^2}{m_im_d}\langle\hat w_i\varphi_i\rangle=\frac{2E}{3m_i}\,\tau_i,\qquad \tau_i\equiv3\langle\hat w_i\varphi_i\rangle .$$

This has the form found for contact defects with $\tau$ replaced by $\tau_i$, so

$$\frac{\mu_t}{\mu_l}=\frac{m_l}{m_t}\,\frac{\langle\langle\tau_t\rangle\rangle}{\langle\langle\tau_l\rangle\rangle}.\tag{6}$$

Suppose $R$ depends on the angle $\theta$ between $\hat w$ and $\hat w'$ and on nothing else but energy. By rotational symmetry $\int d\Omega'R\,\hat w'$ points along $\hat w$. Then $\varphi_i=\tau\hat w_i$ solves (5) with $1/\tau=\int\frac{d\Omega'}{4\pi}R(1-\cos\theta)$, the same for all $i$. The scattering may be strongly peaked forward, and the mobility ratio is still $m_l/m_t$. Extra anisotropy requires a matrix element that is anisotropic on the scaled sphere.

**Q:** And a screened charge is anisotropic there?

**A:** In a medium with isotropic permittivity $\varepsilon$, yes. The potential is

$$V(q)=\frac{e^2}{\varepsilon(q^2+\kappa^2)},\qquad q^2=w^2\left[\frac{m_l}{m_d}\Delta_l^2+\frac{m_t}{m_d}\left(\Delta_x^2+\Delta_y^2\right)\right],\tag{7}$$

with $\boldsymbol\Delta=\hat w-\hat w'$ and screening length $\lambda=1/\kappa$. The potential sees the true momentum transfer, not the scaled one. For equal displacements on the sphere, $q^2$ is larger along the heavy axis by the factor $m_l/m_t$, and $|V|^2$ falls with $q$. Changes of the longitudinal velocity are therefore suppressed.

There is an exception. If the permittivity is a tensor with $\varepsilon_i=\varepsilon m_d/m_i$, then $\varepsilon q^2$ in the denominator is replaced by $\sum_i\varepsilon_iq_i^2=\varepsilon w^2|\boldsymbol\Delta|^2$. The potential still depends on momentum, but it is isotropic on the sphere. Solving (1) on the unscaled ellipsoid for this case, with mass ratio 5, $E=3k_BT$ and $\kappa=w$, gives $\mu_t/\mu_l=5$.

**Q:** "Suppressed" is a direction, not a number. How much does the ratio change?

**A:** Relate $\tau_i$ to the squared change of velocity. $R$ is symmetric in its arguments, so

$$\langle\hat w_iC\hat w_i\rangle=\tfrac12\langle R\,\Delta_i^2\rangle,$$

where the right side averages over both directions. The operator $C$ is symmetric and non-negative. Since $C\varphi_i=\hat w_i$, we have $\langle\hat w_i\hat w_i\rangle=\langle\hat w_iC\varphi_i\rangle$, and the Cauchy–Schwarz inequality gives

$$\left(\tfrac13\right)^2\le\langle\hat w_iC\hat w_i\rangle\,\langle\varphi_iC\varphi_i\rangle=\langle\hat w_iC\hat w_i\rangle\,\frac{\tau_i}{3}
\quad\Rightarrow\quad \tau_i\ge\frac{1}{3\langle\hat w_iC\hat w_i\rangle}.\tag{8}$$

For weak mass anisotropy the bound becomes an equality to first order. Let $C=C_0+\delta C$, with $C_0\hat w_i=\hat w_i/\tau_0$ in the isotropic problem. Then $\tau_i=3\langle\hat w_iC^{-1}\hat w_i\rangle\simeq\tau_0-3\tau_0^2\langle\hat w_i\,\delta C\,\hat w_i\rangle$. Inverting,

$$\frac1{\tau_i}\simeq3\langle\hat w_iC\hat w_i\rangle=\tfrac32\langle R\,\Delta_i^2\rangle .$$

Set $m_l/m_d=1+2\eta$ and $m_t/m_d=1-\eta$, so $\ln(m_l/m_t)\simeq3\eta$. With $Q=|\boldsymbol\Delta|^2$, (7) becomes $q^2=w^2[Q+\eta(3\Delta_l^2-Q)]$. Let $F(Q)$ be the isotropic $R$. The first-order change is

$$\delta\!\left(\frac1{\tau_i}\right)=\tfrac32\,\eta\,\langle F'(Q)\,(3\Delta_l^2-Q)\,\Delta_i^2\rangle .$$

At fixed $Q$ the vector $\boldsymbol\Delta$ points in all directions equally. The averages are $\langle\Delta_l^2\rangle=Q/3$, $\langle\Delta_l^4\rangle=Q^2/5$ and $\langle\Delta_l^2\Delta_x^2\rangle=Q^2/15$. The angular factor is $\frac35-\frac13=\frac4{15}$ for $i=l$ and $\frac15-\frac13=-\frac2{15}$ for $i=t$, each times $Q^2$. Hence

$$\delta\!\left(\frac1{\tau_l}\right)=\tfrac25\eta\langle Q^2F'\rangle,\qquad \delta\!\left(\frac1{\tau_t}\right)=-\tfrac15\eta\langle Q^2F'\rangle,\qquad \frac1{\tau_0}=\tfrac12\langle QF\rangle .$$

Define $S=-\langle Q^2F'\rangle/\langle QF\rangle$, a weighted mean of $-d\ln|V|^2/d\ln q^2$, positive when $|V|^2$ falls with $q$. The relative rate changes are $-\frac45\eta S$ and $+\frac25\eta S$. Their difference gives $\ln(\tau_l/\tau_t)=\frac65\eta S$, or

$$\frac{\tau_l}{\tau_t}\simeq\left(\frac{m_l}{m_t}\right)^{2S/5},\qquad \frac{\mu_t}{\mu_l}\simeq\left(\frac{m_l}{m_t}\right)^{1-2S/5}\tag{9}$$

at fixed energy. A contact potential has $S=0$. If $|V|^2$ grows as $q^2$, then $S=-1$ and the mobility anisotropy exceeds the mass ratio. The full solution at mass ratio 1.04 gives $-0.4$ for the exponent of $\tau_l/\tau_t$ in that case, as (9) requires.

**Q:** What is $S$ for the screened charge?

**A:** Here $F\propto(Q+b)^{-2}$ with $b=\kappa^2/w^2$. For random pairs of directions, $Q=2(1-\cos\theta)$ is uniform between 0 and 4. Thus

$$S=\frac{2\int_0^4Q^2(Q+b)^{-3}dQ}{\int_0^4Q(Q+b)^{-2}dQ}.$$

Put $t=Q+b$, $B=4/b=4w^2\lambda^2$ and $u=B/(1+B)$. The variable $t$ runs from $b$ to $b(1+B)$. The denominator is

$$\int\left(\frac1t-\frac b{t^2}\right)dt=\ln(1+B)-u\equiv L,$$

and the integral in the numerator is

$$\int\left(\frac1t-\frac{2b}{t^2}+\frac{b^2}{t^3}\right)dt=\ln(1+B)-2u+\tfrac12\left[1-(1-u)^2\right]=L-\frac{u^2}2 .$$

Therefore

$$S=2-\frac{u^2}{L}.\tag{10}$$

For short screening, $B\ll1$, expansion gives $S\simeq4B/3$, and the contact result returns. For $B\gg1$, $S$ approaches 2 logarithmically, and the exponent of the mobility ratio in (9) approaches $1/5$.

**Q:** My masses differ by a factor of about five. Can I still use this?

**A:** As an estimate. For the full answer, solve (5), which axial symmetry reduces to one variable. Let $x=\hat w_l$ and $s=\sqrt{1-x^2}$, and write $\varphi_l=f(x)$ and $\varphi_x=h(x)\cos\phi$. For azimuth difference $\delta$, $q^2+\kappa^2=P-D\cos\delta$ with

$$P=\kappa^2+w^2\left[\frac{m_l}{m_d}(x-x')^2+\frac{m_t}{m_d}(s^2+s'^2)\right],\qquad D=2w^2\frac{m_t}{m_d}ss'.$$

The azimuthal mean of $1/(P-D\cos\delta)$ is $(P^2-D^2)^{-1/2}$. Differentiating it with respect to $P$ (with a minus sign) and to $D$ gives the means of $1/(P-D\cos\delta)^2$ and $\cos\delta/(P-D\cos\delta)^2$:

$$K_0=\frac{P}{(P^2-D^2)^{3/2}},\qquad K_1=\frac{D}{(P^2-D^2)^{3/2}} .$$

With $\rho=\frac{2\pi}\hbar Ng\,(e^2/\varepsilon)^2$, (5) becomes

$$x=\frac\rho2\int_{-1}^1K_0[f(x)-f(x')]\,dx',\qquad s=\frac\rho2\int_{-1}^1[K_0h(x)-K_1h(x')]\,dx',$$

and $\tau_l=\frac32\int_{-1}^1xf\,dx$, $\tau_t=\frac34\int_{-1}^1sh\,dx$. The first equation leaves an additive constant in $f$ free; taking $f$ odd in $x$ fixes it. On a grid these are then two small linear systems at each energy. The grid must be fine enough to resolve angles of order $1/(w\lambda)$, where the kernels are sharply peaked when screening is long.

**Q:** Give me numbers for n-type diamond in a hot device.

**A:** Take 500 K, $m_l=1.5\,m_0$, $m_t=0.3\,m_0$, relative permittivity 5.7 and donor depth 0.57 eV. The material values are rough. I choose $N_D=10^{18}$ and $N_A=10^{17}\ \mathrm{cm^{-3}}$. Charge neutrality, with donor spin degeneracy 2 and six valleys, gives $n=9.5\times10^{14}\ \mathrm{cm^{-3}}$. All acceptors and $N_A+n$ donors are charged, so $N_I=2N_A+n=2.01\times10^{17}\ \mathrm{cm^{-3}}$.

I assume that electrons can rearrange among donors to screen. A donor with ionization probability $p$ contributes $p(1-p)$ to the response, so the screening density is

$$n_s=n+(n+N_A)\left(1-\frac{n+N_A}{N_D}\right)=9.17\times10^{16}\ \mathrm{cm^{-3}},$$

and $\lambda=\sqrt{\varepsilon k_BT/(e^2n_s)}=12.2$ nm.

First, contact defects at the same density $N_I$, with $V_0=0.3\ \mathrm{eV\,nm^3}$. Equation (3) gives $\tau(k_BT)=22.3$ ps. Then

$$\mu_t=\frac{e}{0.3\,m_0}\times0.752\times22.3\ \mathrm{ps}=9.8\times10^4\ \mathrm{cm^2/Vs},$$

and $\mu_l=2.0\times10^4\ \mathrm{cm^2/Vs}$. Integrating the solution on the unscaled ellipsoid gives the same mobilities and a ratio of 5. Their size reflects the chosen $V_0$, the golden rule and the restriction to scattering within one valley. For a spherical well of this strength and radius 0.3 nm, with isotropic mass $m_d$, repeated scattering lowers the rate about fivefold if the defect repels electrons and raises it four- to sevenfold if it attracts them. The attractive factor depends strongly on the radius and is close to 1 at 0.2 nm. A defect of radius 0.3 nm is also not quite a contact scatterer: in the golden rule its finite size lowers the ratio from 5 to about 4.7. These mobilities therefore only illustrate the formula. If the defect scattered equally into all six valleys, the rate would be six times larger and both mobilities six times smaller. The ratio would still be 5, because the velocity averages to zero over the energy surface of each valley.

For the charges, look at $E=3k_BT$, where $w=1.319\ \mathrm{nm^{-1}}$. Then $w\lambda=16.0$, $B\simeq1030$, $L\simeq5.94$ and $S=1.83$. Equation (9) estimates $\mu_t/\mu_l=5^{1-0.733}=1.54$. The full solution gives $\tau_l=1.26$ ps and $\tau_t=0.375$ ps, hence $5\times0.375/1.26=1.49$. The lower bounds from (8) are 1.15 and 0.339 ps, so the squared velocity change already accounts for most of the difference between the two times.

After thermal averaging, $\mu_l=1260$ and $\mu_t=1880\ \mathrm{cm^2/Vs}$, a ratio of 1.49 instead of 5.

**Q:** Can I watch one limit turn into the other?

**A:** Vary $\lambda$ at $E=3k_BT$, holding masses, charge density and permittivity fixed. The ratio is 4.62 at 0.1 nm, 2.56 at 0.5 nm, 1.67 at 2 nm and 1.49 at 12.2 nm. Most of the drop falls between 0.1 and 2 nm, where $w\lambda$ runs from 0.13 to 2.6, and the change is slow once the screening length is long. Doubling $\lambda$ from 12.2 nm moves the thermally averaged ratio from 1.49 to 1.47. If electrons could not rearrange among donors, the free electrons alone would screen, with $\lambda$ about 119 nm. Equation (9) then estimates a ratio of 1.47 at $3k_BT$ in place of 1.54, and the full solution gives 1.44 in place of 1.49, so the screening assumption has only a small effect on the anisotropy due to charges alone. The mobilities themselves would be lower, because $L$ and with it the charged-impurity rate increase.

**Q:** Would I measure 1.49 in a real diamond device?

**A:** No, for two reasons. In unstrained cubic diamond the six valleys lie in pairs along three axes. With equal filling, each current direction sees the mean $(\mu_l+2\mu_t)/3$, here $1670\ \mathrm{cm^2/Vs}$, and the total mobility is isotropic. Unequal filling, for example under uniaxial strain along a cube axis, makes the low-field mobility depend on direction. With equal filling, the anisotropy of the valleys still affects the Hall coefficient and the magnetoresistance.

The second reason is that charged impurities do not act alone. At $3k_BT$, rough estimates give 2.7 ps$^{-1}$ for acoustic phonons (with a deformation potential of 10 eV and an elastic constant of $1.1\times10^{12}$ Pa) and 2.4 ps$^{-1}$ for neutral donors (from the low-energy hydrogenic formula $20N\hbar a_B/m_d$, with $N$ the neutral-donor density and $a_B=0.59$ nm; it is meant for energies below about a quarter of the hydrogenic binding energy, whereas $3k_BT$ is 0.6 of it, and a donor 0.57 eV deep is more compact, which would lower the estimate), against $1/\tau_l=0.79$ and $1/\tau_t=2.7$ ps$^{-1}$ for the charges. Treating both added rates as independent of direction, the mobilities drop to about 180 and 600 $\mathrm{cm^2/Vs}$, and the ratio rises to 3.4. That value is soft. A scatterer of radius 0.59 nm is not blind to direction at $wa_B\simeq0.8$: a hydrogen-like form factor scaled to the same isotropic rate gives about 2.9, and a direction-independent donor of radius 0.36 nm gives about 3.2. This is the largest correction to the charged-impurity result that I have sized. Intervalley phonons are left out and would lower the mobilities further.

**Q:** And the Born approximation for the charges?

**A:** It is not accurate here. With $a_B$ the effective Bohr radius at mass $m_d$, the parameter $1/(wa_B)$ is 1.3 at $3k_BT$, not small. Partial waves for an isotropic mass $m_d$ give transport cross-sections of 0.80 (attractive) and 0.65 (repulsive) times the Born value. The two kinds of charge are nearly equal in number, so the mean factor is about 0.73, and the charged-impurity time at this energy would be longer by a factor of about 1.4. That isotropic estimate does not tell us how the ratio 1.49 shifts. The impurity sphere radius, 10.6 nm, is also close to $\lambda$, so treating the charges as independent is a further approximation.

Degeneracy is negligible, with $n$ about $8\times10^{-6}$ of the effective density of states. The low-field condition is more restrictive: with charged impurities alone, the transverse drift reaches a tenth of the thermal speed, taken as $\sqrt{3k_BT/m_t}$, at about 1.5 kV/cm. That drift, $2.8\times10^4$ m/s, already exceeds the longitudinal speed of sound, about $1.8\times10^4$ m/s, so electron heating has to be checked separately. Fields in power devices can be much higher, and the mobilities given here do not apply there. The numerical output below lists the main inputs and results.

## Computed results

```
temperature: 500 K
longitudinal mass (rough): 1.5 m0
transverse mass (rough): 0.3 m0
density-of-states mass of one valley: 0.513 m0
mass ratio m_l/m_t: 5
relative permittivity (rough): 5.7
donor depth (rough): 0.57 eV
donor density: 1e+18 cm^-3
acceptor density: 1e+17 cm^-3
free-electron density: 9.53e+14 cm^-3
charged-impurity density: 2.01e+17 cm^-3
effective screening density: 9.171e+16 cm^-3
screening length: 12.16 nm
thermal energy kT: 0.04309 eV
scaled wave number at 3kT: 1.319 nm^-1
contact strength V0: 0.3 eV nm^3
contact tau at E = kT: 22.3 ps
contact mu_l: 1.967e+04 cm2/Vs
contact mu_t: 9.834e+04 cm2/Vs
contact mu_t/mu_l: 5
charged tau_l at 3kT: 1.259 ps
charged tau_t at 3kT: 0.375 ps
trial lower bound on tau_l at 3kT: 1.152 ps
trial lower bound on tau_t at 3kT: 0.3385 ps
charged mu_l: 1261 cm2/Vs
charged mu_t: 1876 cm2/Vs
charged mu_t/mu_l: 1.488
charged mean over valleys (mu_l+2mu_t)/3: 1671 cm2/Vs
S at 3kT: 1.832
2S/5 at 3kT: 0.7328
same exponent from full solution, mass ratio 1.04: 0.7328
weak-anisotropy estimate of mu_t/mu_l at 3kT: 1.537
mu_t/mu_l at 3kT, screening length 0.1 nm: 4.622
mu_t/mu_l at 3kT, screening length 0.5 nm: 2.562
mu_t/mu_l at 3kT, screening length 2 nm: 1.675
mu_t/mu_l at 3kT, screening length 12.2 nm: 1.489
mu_t/mu_l at 3kT, permittivity inverse to mass: 5
tau_l/tau_t exponent for |V|^2 growing as q^2: -0.4
neglected: n/Nc (degeneracy): 8e-06
neglected: mu_t/mu_l with doubled screening length: 1.465
neglected: impurity sphere radius: 10.6 nm
neglected: Coulomb parameter 1/(w a_B) at 3kT: 1.29
neglected: exact/Born cross-section, attractive: 0.798
neglected: exact/Born cross-section, repulsive: 0.652
neglected: contact Born parameter at 3kT: 0.424
neglected: acoustic rate at 3kT (rough): 2.7 ps^-1
neglected: neutral-donor rate (rough): 2.4 ps^-1
neglected: mu_l with these two rates: 1.8e+02 cm2/Vs
neglected: mu_t with these two rates: 6e+02 cm2/Vs
neglected: mu_t/mu_l with these two rates: 3.4
field where charged-impurity drift is 0.1 thermal speed: 1.5 kV/cm
```
